Slope of the Boundary Between Two Surface Reconstructions of a Compound

**1. Definitions and conventions**

A crystal of the compound AB has a surface that can take two ordered structures, α and β. The task is to find how the boundary between them runs in a diagram of temperature T against chemical potential μ_A.

Consider a slab with N_A atoms of A, N_B atoms of B and n surface cells on its upper face. The cell is the same for both structures; if their natural periods differ, take a common multiple. The lower face is the same in both cases, so whatever it contributes cancels in differences between β and α.

S is the entropy of the slab, V its volume and G its Gibbs free energy. The bulk compound has Gibbs free energy g, entropy s_b and volume v_b per formula unit. The surface excesses per cell are

Γ = (N_A − N_B)/n,
s = (S − N_B s_b)/n.

Γ counts the A atoms left over after every B atom has been paired with one A atom. The entropy s is what remains after the same number of bulk formula units has been subtracted. Adding one bulk formula unit raises N_A and N_B by one and S by s_b, so neither excess changes. This presumes a slab thick enough for its interior to be bulk-like.

The energy zero of μ_A does not depend on temperature. The symbol Δ means β minus α.

The result is

dμ_A/dT = −Δs/ΔΓ  (constant total pressure, ΔΓ ≠ 0).

It requires equilibrium between surface and bulk, a first-order transition, and a negligible surface-stress term, which is identified below.

**2. The differential of the surface grand potential**

Let a be the area of one surface cell. The slab obeys

dG = −S dT + V dp + μ_A dN_A + μ_B dN_B + ω dn + n f da.

Here ω is the free energy needed to add one surface cell at fixed T, p, N_A, N_B and a. The coefficient f is the free-energy cost per cell of stretching the cell area. The interior has its equilibrium lattice parameter and contributes nothing to f at first order; the surfaces do contribute, through surface stress.

At fixed T, p and a, joining λ equal pieces side by side multiplies G, N_A, N_B and n by λ:

G(λN_A, λN_B, λn) = λ G(N_A, N_B, n).

Differentiating with respect to λ and setting λ = 1 gives

G = μ_A N_A + μ_B N_B + ωn.

Thus ω = (G − μ_A N_A − μ_B N_B)/n is the surface grand potential per cell. The differential of this expression for G is

dG = μ_A dN_A + N_A dμ_A + μ_B dN_B + N_B dμ_B + ω dn + n dω.

Equating the two forms of dG cancels the terms in dN_A, dN_B and dn:

n dω = −S dT + V dp − N_A dμ_A − N_B dμ_B + n f da.

The two chemical potentials are not independent. Exchange of formula units with the bulk requires

μ_A + μ_B = g(T,p).

Since dg = −s_b dT + v_b dp,

dμ_B = −s_b dT + v_b dp − dμ_A.

Insert this and collect terms:

n dω = −(S − N_B s_b) dT + (V − N_B v_b) dp − (N_A − N_B) dμ_A + n f da.

At constant pressure, division by n gives

dω = −s dT − Γ dμ_A + f da.

If the cell follows the thermal expansion of the bulk, da = a′ dT with a′ = da/dT. The last term then adds f a′ to the temperature derivative of ω.

**3. The slope**

Phase β replaces α where its grand potential becomes the lower one. On the boundary

ω_α(T, μ_A) = ω_β(T, μ_A).

A step along the boundary preserves this equality, so dω_α = dω_β:

−s_α dT − Γ_α dμ_A + f_α a′ dT = −s_β dT − Γ_β dμ_A + f_β a′ dT.

Move the terms in dμ_A to the left and those in dT to the right:

(Γ_β − Γ_α) dμ_A = −(s_β − s_α) dT + (f_β − f_α) a′ dT.

Division by ΔΓ dT gives

dμ_A/dT = −(Δs − Δf a′)/ΔΓ.

The stated law follows when Δf a′ is negligible beside Δs. It also keeps its form if "excess entropy" is taken to mean −dω/dT at fixed μ_A with the cell following the bulk, since that derivative already includes the stress term. In the example below, energies and vibrational frequencies do not depend on a, so Δf = 0 within the model.

Using excesses per area changes nothing: both differences are divided by the same a, which cancels in the ratio.

**4. Sides and special cases**

At fixed T,

∂(ω_β − ω_α)/∂μ_A = −ΔΓ.

If β has the larger excess of A, raising μ_A lowers ω_β relative to ω_α, so β lies on the high-μ_A side. At fixed μ_A and negligible Δf a′,

∂(ω_β − ω_α)/∂T = −Δs,

so heating favours the phase with the larger excess entropy. A phase that is richer in A and also has the larger s gains from both changes. Its boundary therefore descends: at a higher temperature, a lower μ_A suffices to stabilize it.

If ΔΓ = 0 and Δs ≠ 0, the coexistence condition becomes Δs dT = 0. The boundary is then vertical at that point, with T plotted horizontally. If ΔΓ vanishes at every μ_A, as for two phases of the same fixed composition, the whole boundary is a fixed temperature and μ_A cannot select the phase. If Δs = 0 and ΔΓ ≠ 0, the boundary is locally a fixed μ_A. If both differences vanish, the first-order expansion does not determine the direction.

For a clean elemental crystal, bulk equilibrium already fixes the chemical potential at each temperature. A boundary line of the present kind then needs another free variable, such as the chemical potential of an adsorbate.

**5. Other vertical axes**

*Chemical potential of B.* Bulk equilibrium at constant p gives

dμ_B/dT = −s_b − dμ_A/dT.

*Chemical potential relative to elemental A.* Let μ_ref(T) be the chemical potential of elemental A at the same temperature, with entropy s_ref per atom. Since dμ_ref/dT = −s_ref,

d(μ_A − μ_ref)/dT = −Δs/ΔΓ + s_ref.

The reference moves with temperature, and its entropy can reverse the sign of the plotted slope.

*Partial pressure.* For an ideal monatomic vapour,

μ_A = E_atom + k_B T ln[p_A λ³/(g_e k_B T)],

where E_atom is the energy of a free atom, λ its thermal wavelength and g_e its electronic degeneracy. Because λ³/T is proportional to T^(−5/2), differentiation at fixed p_A gives the entropy

s_gas = −(∂μ_A/∂T) = k_B {ln[g_e k_B T/(p_A λ³)] + 5/2}.

When p_A varies as well, dμ_A = −s_gas dT + k_B T d ln p_A. Along the boundary, therefore,

d ln p_A/dT = (dμ_A/dT + s_gas)/(k_B T).

Changing p_A also changes the total pressure slightly. For bulk AlN the corresponding free energy p v_b is about 1.3×10⁻⁵ eV at 1 atm, which is negligible here.

**6. A model of AlN(0001)**

Let A be Al and B be N. Phase α has one N adatom in each 2×2 cell, and phase β has one Al adatom. The underlying slab is the same and holds equal numbers of Al and N atoms, so

Γ_α = −1, Γ_β = +1, ΔΓ = 2.

AlN suits the problem because bulk equilibrium links μ_Al and μ_N, which brings the entropy of the compound into the slope. The parameters are rough model values, not results of an electronic-structure calculation.

Static energies are measured from static bulk Al per atom, half a static N₂ molecule and the bare surface. The formation energy of AlN is E_f = −3.2 eV, and the adatom energies are E_N = −3.2 eV and E_Al = −2.0 eV. Each adatom adds three vibrational modes, with quanta ħΩ of 0.070 eV for N and 0.025 eV for Al. Bulk AlN has three modes at 0.045 eV and three at 0.080 eV per formula unit.

For a set of modes, the free energy and entropy are

F = Σ {ħΩ/2 + k_B T ln[1 − exp(−x)]}, x = ħΩ/(k_B T),
S = k_B Σ {x/[exp(x) − 1] − ln[1 − exp(−x)]}.

With g = E_f + F_b and μ_N = g − μ_Al, the grand potentials are

ω_α = E_N + F_N − μ_N = E_N + F_N − E_f − F_b + μ_Al,
ω_β = E_Al + F_Al − μ_Al.

Setting them equal and solving for μ_Al gives

μ_Al = ½[E_Al − E_N + E_f + F_Al − F_N + F_b].

Without vibrations this is ½(−2.0 + 3.2 − 3.2) = −1.000 eV. At 1400 K the vibrational terms move it to −1.437 eV. Both phases then have ω = −1.132 eV per cell, below the bare surface at zero.

The entropies at 1400 K are 4.675 k_B for the N adatom, 7.727 k_B for the Al adatom and 10.263 k_B for a bulk formula unit. Hence

s_α = 4.675 k_B − 10.263 k_B = −5.588 k_B,
s_β = 7.727 k_B,
Δs = 13.315 k_B.

The negative s_α means that the N adatom has less entropy than the bulk formula unit that is subtracted for it. It is an excess, not an absolute entropy. The slope is

dμ_Al/dT = −13.315 k_B/2 = −6.658 k_B = −0.574 meV/K.

Finding the boundary from ω_α = ω_β at neighbouring temperatures and differentiating numerically gives −0.57370 meV/K, the same as the entropy formula to the digits printed.

**7. Low and high temperature**

As T approaches zero, every mode in this model freezes into its ground state and its entropy vanishes. The boundary becomes horizontal, displaced from the static value by zero-point energy.

When k_B T is large compared with each quantum, x is small and S per mode approaches k_B[1 + ln(k_B T/ħΩ)]. The entropy difference

Δs = S_Al − S_N + S_b

contains a net count of 3 − 3 + 6 = 6 modes. Thus

Δs ≈ 6k_B[1 + ln(k_B T/ε)],
ε = [0.025 × 0.045 × 0.080/0.070]^(1/2) eV = 0.036 eV.

The exponent is 1/2 because each quantum enters with weight 3/6. The slope becomes

dμ_Al/dT ≈ −3k_B[1 + ln(k_B T/ε)].

At 1400 K this gives −0.572 meV/K, close to the full harmonic value. It also explains the curvature: in this limit the slope changes by −3k_B ln(T₂/T₁) between two temperatures. From 1200 to 1400 K that is −0.040 meV/K, against a change of −0.039 meV/K in the full model.

| T (K) | μ_Al (eV) | slope (meV/K) | p_Al (Torr) |
|---|---|---|---|
| 1000 | −1.224 | −0.488 | 2.6×10⁻¹² |
| 1200 | −1.326 | −0.534 | 1.2×10⁻⁸ |
| 1400 | −1.437 | −0.574 | 4.6×10⁻⁶ |
| 1600 | −1.555 | −0.608 | 4.1×10⁻⁴ |

**8. Reading the same boundary on different axes**

For nitrogen the slope at 1400 K is

−10.263 k_B + 6.658 k_B = −3.605 k_B = −0.311 meV/K.

At this temperature both chemical potentials fall along the boundary; their slopes add up to −s_b.

Elemental solid Al is modelled by three modes of 0.023 eV, with entropy 7.977 k_B and chemical potential −0.599 eV. Relative to it, the boundary lies at −0.838 eV and has the slope

(−6.658 + 7.977) k_B = +0.114 meV/K.

The sign has changed. There is no contradiction, because different quantities are held fixed. At fixed absolute μ_Al, heating favours the Al-adatom phase. At fixed μ_Al − μ_ref, the absolute μ_Al falls on heating as fast as that of elemental Al, and this favours the N-adatom phase.

Aluminium is in fact liquid at 1400 K. With a rough melting temperature of 930 K and a melting entropy of 1.4 k_B, taken as constant above melting, the reference moves down by 0.057 eV. The relative slope rises to +0.234 meV/K, about twice its value for the solid reference. This model entropy of 9.4 k_B is still below the tabulated value for liquid Al at 1400 K, about 10.1 k_B, which would give about +0.30 meV/K. The absolute slope is untouched.

For the vapour, E_atom = 3.4 eV and g_e = 6 give s_gas = 42.59 k_B at the boundary pressure. Therefore

d ln p_Al/dT = (42.59 − 6.66)/(1400 K) = 0.0257 K⁻¹.

The large entropy of the dilute vapour outweighs the negative slope of μ_Al, so the Al pressure needed to stay on the boundary rises steeply on heating. If E_atom is the energy of the atom's lowest level, including a rough fine-structure splitting of 0.014 eV would multiply the pressure by 0.927. If it is instead the degeneracy-weighted mean of the split levels, as in a calculation without spin-orbit coupling, the pressure hardly changes.

**9. Excesses in a coupled slab**

The example assigns separate modes to the adatom and the bulk. In a real slab they mix, and the excess definitions must still extract a surface property.

A chain bound to a wall tests this. N and Al atoms of masses 14 and 27 atomic units alternate, joined by springs of 150 N/m. Each atom also has a spring of 45 N/m to its site, and each atom moves in one direction. The final N or Al adatom is attached by a spring of 120 or 40 N/m. The static energies are those of section 6. All modes come from diagonalizing the full chain, while s_b comes from the bands of the infinite chain.

At 1400 K the excess entropies for 15 and 30 formula units agree within 10⁻⁸ k_B. The slope of the numerically located boundary agrees with −Δs/ΔΓ within a relative difference of 10⁻⁵. Its value, −0.179 meV/K, differs from that of section 6 mainly because each atom moves in one direction instead of three, which leaves a third of the modes. It tests the bookkeeping and is not a second estimate for AlN.

**10. Empty cells and noninteger excesses**

A phase need not have a fixed composition. Suppose each cell of one phase can be in states i with grand potentials ω_i, excess entropies s_i and excess numbers Γ_i, independently of its neighbours. Then

ω = −k_B T ln Ξ, Ξ = Σ exp(−ω_i/k_B T), p_i = exp(−ω_i/k_B T)/Ξ.

Differentiation with respect to μ_A gives

∂ω/∂μ_A = Σ p_i ∂ω_i/∂μ_A = −Σ p_i Γ_i.

For the temperature derivative, use ∂ω_i/∂T = −s_i:

∂ω/∂T = −k_B ln Ξ − Σ p_i ω_i/T − Σ p_i s_i.

Since ln p_i = −ω_i/(k_B T) − ln Ξ, the first two terms equal k_B Σ p_i ln p_i. Hence

∂ω/∂T = −[Σ p_i s_i − k_B Σ p_i ln p_i].

The law keeps its form, with Γ the mean excess number and s the mean vibrational excess plus the configurational entropy.

To test the formula with visible numbers of empty cells, let cells that have lost their adatom have the artificially low energies −0.3 eV in α and −0.7 eV in β. At the boundary at 1400 K, 0.10% of α cells and 2.7% of β cells are then empty. The excess numbers become −0.999 and +0.973, and the slope becomes −0.578 meV/K, a change of 0.7%. For independent cells with the bare surface as energy zero, an empty cell would have energy zero. Fewer than 0.01% of the cells would then be empty in either phase, and the slope would stay at −0.574 meV/K. Numerical differentiation of the new boundary agrees with the formula within a relative difference of 10⁻⁵.

**11. Real surfaces and the limits of the model**

Adatom structures of this kind are plausible candidates for hydrogen-free AlN(0001). The temperature of 1400 K is high for molecular-beam epitaxy, which works at roughly 1100 K. It is nearer to vapour-phase growth with ammonia and hydrogen, where hydrogen-covered phases must be added. The example also leaves out other Al-rich structures. The computed line belongs in a phase diagram where α and β both lie below every competitor. During growth, a beam pressure may be inserted for p_Al only if the surface is close to equilibrium with that vapour.

Of the three neglected effects whose influence on the absolute slope is estimated here (empty cells, disorder and softer vibrations), disorder has the largest for the sizes assumed below. If the adatoms of one phase were spread at random over four equivalent sites per cell, their configurational entropy would be 2.249 k_B per cell. Disorder in β alone would change the slope by −0.097 meV/K, or 17% of its magnitude; disorder in α alone would change it by the same amount upwards. Equal disorder in both phases cancels. Fully random placing gives the largest entropy possible with four sites per cell, and repulsion between neighbouring adatoms reduces it. The (0001) surface also has a second kind of hollow site. If those four sites per cell became accessible as well, the entropy could reach 3.01 k_B per cell and the change 23%.

Lowering all vibrational quanta by 5% changes the slope to −0.587 meV/K, or by 2.3%. The 5% is an assumed size, and rough quanta may be further off. Lowering all of them by 30%, or halving the Al adatom quantum alone, changes the slope by 16%, about as much as disorder. If the softening comes from thermal expansion, the stress term Δf a′ must be included as well; its size is not determined by this model.

An error of 0.2 eV in E_Al − E_N moves the boundary by 0.100 eV and the corresponding Al pressure at 1400 K by a factor of 2.29. The slope at fixed T does not change, because the static energies drop out of it. In this harmonic model the position of the line is therefore more exposed to energy errors than its slope.

Finally, a sharp line needs a cost for placing unlike cells side by side. Take a triangular lattice of α and β cells in which each unlike neighbouring pair costs J. With σ = ±1 labelling the two types, the pair energy is J(1 − σσ′)/2, an Ising model with coupling K = J/(2k_B T). Its critical coupling is K_c = (ln 3)/4 = 0.27465; a transfer-matrix estimate from strips 5 and 7 cells wide gives 0.27461. Phase separation therefore requires

J > (k_B T ln 3)/2 = 0.066 eV at 1400 K.

For J between zero and this value, the two cell types mix and the surface changes smoothly with μ_Al. There is then no coexistence line to which the slope law could apply. A sufficiently negative J (about −0.2 eV is enough at 1400 K) would instead produce ordered patterns of α and β cells with transitions of their own, which are not treated here. The value of J for the real surface is not known from the parameters used here. The numerical output below lists the values behind most of these estimates.

Numbers as computed

```
INPUTS (rough model values)
Temperature: 1400 K
AlN static formation energy: -3.2 eV
N adatom energy: -3.2 eV
Al adatom energy: -2.0 eV
N adatom mode, three times: 0.070 eV
Al adatom mode, three times: 0.025 eV
Bulk AlN modes, three times each: 0.045 and 0.080 eV
Elemental Al mode, three times: 0.023 eV
Free Al atom energy: 3.4 eV
RESULTS AT THE TEMPERATURE ABOVE
Entropy of N adatom: 4.675 kB
Entropy of Al adatom: 7.727 kB
Entropy of bulk AlN per formula unit: 10.263 kB
Excess entropy alpha: -5.588 kB/cell
Excess entropy beta: 7.727 kB/cell
Excess Al number alpha, beta: -1, 1 per cell
Static boundary mu_Al, no vibrations: -1.000 eV
Boundary mu_Al: -1.4370 eV
Surface grand potential there: -1.132 eV/cell
Slope from entropies: -0.57370 meV/K
Slope from root search: -0.57370 meV/K
Slope of mu_N: -0.3107 meV/K
Entropy of elemental Al: 7.977 kB
mu of elemental solid Al: -0.5993 eV
Boundary relative to solid Al: -0.8377 eV
Slope relative to solid Al: 0.1137 meV/K
Al vapour entropy: 42.59 kB
d ln p_Al / dT: 0.02567 1/K
BOUNDARY: T (K), mu_Al (eV), slope (meV/K), p_Al (Torr)
1000  -1.2237  -0.4882  2.58e-12
1200  -1.3261  -0.5344  1.16e-08
1400  -1.4370  -0.5737  4.65e-06
1600  -1.5552  -0.6079  4.13e-04
COUPLED SLAB TEST
Slope, 30 units thick: -0.17921 meV/K
NEGLECTED EFFECTS
Assumed empty-cell energies alpha, beta: -0.3, -0.7 eV
Empty fraction alpha, beta: 0.00100, 0.02745
Excess Al number alpha, beta with empty cells: -0.99900, 0.97255
Slope with empty cells: -0.57762 meV/K
Slope with all modes 5% softer: -0.58682 meV/K
Random-site entropy: 2.249 kB/cell
Slope change if only beta disorders: -0.0969 meV/K
Assumed Al melting entropy: 1.4 kB
Shift of Al reference by melting: -0.057 eV
Slope relative to liquid Al: 0.2343 meV/K
Pressure factor from Al fine structure: 0.927
Boundary shift for 0.2 eV energy error: 0.100 eV
Pressure factor of that shift: 2.29
Bulk pV term at 1 atm: 1.3e-05 eV
Least unlike-neighbour cost for a sharp line: 0.0663 eV
Critical coupling, strips and ln(3)/4: 0.27461, 0.27465
```
